\section*{Oxide penetration as a wall displacement in a triangular inversion well}

Let $z$ measure the distance from a planar interface, with the semiconductor at $z>0$ and the oxide at $z<0$. An electron has effective mass $m_s$ in the semiconductor and $m_{ox}$ in the oxide, both for motion along $z$. Its potential energy is
\begin{equation}
V(z)=\begin{cases}Fz,& z>0,\\ U_0,& z<0,\end{cases}
\end{equation}
where $F>0$ is the electric force, the elementary charge times the field, which pushes the electron towards the interface. Energies are measured from the semiconductor band edge at $z=0+$. The oxide is thick and, at first, free of field, and the electron has no momentum along the interface. The real envelope function $\psi$ obeys
\begin{equation}
-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac{1}{m(z)}\frac{d\psi}{dz}\right)+V\psi=E\psi .
\label{eq:H}
\end{equation}
Integration of \eqref{eq:H} over a vanishing interval around $z=0$ shows that $\psi'/m$ is continuous there, because $V$ has only a finite step; $\psi$ is continuous too. With $U_0\to\infty$ the wall is hard, $\psi(0)=0$, and the levels are called $E_n^0$. The question is how far a large but finite $U_0$ lowers them.

For a bound level $E<U_0$, the oxide equation is $\psi''=\kappa^2\psi$ with
\begin{equation}
\kappa=\frac{\sqrt{2m_{ox}(U_0-E)}}{\hbar}.
\end{equation}
The solution that decays into the oxide is $\psi(0)e^{\kappa z}$, so $\psi'(0-)=\kappa\psi(0)$. Continuity of $\psi'/m$ gives $\psi'(0+)/m_s=\kappa\psi(0)/m_{ox}$, or
\begin{equation}
\psi(0)=d\,\psi'(0+),\qquad d=\frac{m_{ox}}{m_s}\frac1\kappa .
\label{eq:robin}
\end{equation}
The whole oxide has been replaced by one length. The tangent to $\psi$ on the semiconductor side, $\psi(0)+z\psi'(0+)$, vanishes at $z=-d$. This length differs from the decay length $1/\kappa$ of the amplitude by the mass ratio: the kink in $\psi$ at the interface changes where the tangent points.

In the semiconductor, \eqref{eq:H} reads $\psi''=(2m_s/\hbar^2)(Fz-E)\psi$. Define
\begin{equation}
l=\left(\frac{\hbar^2}{2m_sF}\right)^{1/3},\qquad \varepsilon=\frac{E}{Fl},\qquad x=\frac zl-\varepsilon .
\end{equation}
Since $2m_sF/\hbar^2=1/l^3$ and $z-E/F=lx$, the equation becomes $d^2\psi/dx^2=x\psi$. The solution that decays at large $z$ is the Airy function $\mathrm{Ai}(x)$. A hard wall requires $\mathrm{Ai}(-\varepsilon)=0$, hence $E_n^0=a_nFl$, where $-a_n$ is the $n$th zero of $\mathrm{Ai}$. The finite barrier requires instead, from \eqref{eq:robin},
\begin{equation}
\mathrm{Ai}(-\varepsilon)=\lambda\,\mathrm{Ai}'(-\varepsilon),\qquad \lambda=\frac dl .
\label{eq:match}
\end{equation}

Write $\varepsilon=a_n+\delta$ and expand about $-a_n$, with $A=\mathrm{Ai}'(-a_n)$. The Airy equation supplies the derivatives: $\mathrm{Ai}''=x\mathrm{Ai}$ vanishes at the zero, and $\mathrm{Ai}'''=\mathrm{Ai}+x\mathrm{Ai}'$ equals $-a_nA$ there. The argument changes by $-\delta$, so
\begin{align}
\mathrm{Ai}(-a_n-\delta)&=A\left[-\delta+\tfrac16a_n\delta^3+O(\delta^4)\right],\\
\mathrm{Ai}'(-a_n-\delta)&=A\left[1-\tfrac12a_n\delta^2+O(\delta^3)\right].
\end{align}
Inserted in \eqref{eq:match}, these give
\begin{equation}
-\delta+\tfrac16a_n\delta^3=\lambda-\tfrac12a_n\lambda\delta^2+O(\lambda^4).
\end{equation}
To first order $\delta=-\lambda$. Put $\delta=-\lambda+c\lambda^3$; a quadratic term is absent because nothing in the equation balances it. The cubic terms give $-c-a_n/6=-a_n/2$, so $c=a_n/3$. Multiplication by $Fl$ yields
\begin{equation}
E_n=E_n^0-Fd\left[1-\frac{a_n}{3}\frac{d^2}{l^2}+O(\lambda^3)\right].
\label{eq:shiftd}
\end{equation}

The leading term has a direct geometrical meaning. Put a hard wall at $z=-d$ and continue the potential $Fz$ up to it. With $z'=z+d$ the potential is $Fz'-Fd$ for $z'>0$, which is the original hard-wall problem with every energy lowered by $Fd$. The finite barrier acts like this displaced wall as long as the wavefunction is nearly straight over the distance $d$. It is straighter than a general function would be, since its second derivative vanishes at a hard wall in this well, and that is why the first correction in \eqref{eq:shiftd} is of relative order $d^2/l^2$.

The length $d$ still depends on the energy. Define its high-barrier value
\begin{equation}
d_0=\frac{m_{ox}}{m_s\kappa_0}=\frac{\hbar}{m_s}\sqrt{\frac{m_{ox}}{2U_0}},\qquad \kappa_0=\frac{\sqrt{2m_{ox}U_0}}{\hbar}.
\end{equation}
Then $d=d_0(1-E/U_0)^{-1/2}=d_0(1+E/2U_0+\dots)$. The other correction is of the same order, because
\begin{equation}
\frac{d_0^2}{l^2}=\frac{m_{ox}}{m_s}\,\frac{\hbar^2}{2m_sl^2}\,\frac1{U_0}=\frac{m_{ox}}{m_s}\frac{Fl}{U_0},
\end{equation}
where $\hbar^2/2m_s=Fl^3$ was used. Hence $(a_n/3)d_0^2/l^2=(m_{ox}/3m_s)E_n^0/U_0$. Replacing $E$ by $E_n^0$ in $d$ costs a relative error of order $Fd_0/U_0$, which scales as $(Fl/U_0)^{3/2}$. For fixed $n$ and fixed mass ratio the result is therefore
\begin{equation}
E_n=E_n^0-Fd_0\left\{1+\frac{E_n^0}{U_0}\left[\frac12-\frac{m_{ox}}{3m_s}\right]+O\!\left(\Big(\frac{Fl}{U_0}\Big)^{3/2}\right)\right\}.
\label{eq:main}
\end{equation}
To leading order the levels fall by force times wall displacement, by the same amount for every $n$ with the same $m_s$. The shift vanishes as $U_0^{-1/2}$, which is slow. Relative to the level it is $d_0/(a_nl)$, which grows as $F^{1/3}$, so penetration matters more in stronger fields. The expansion fails when $a_nd_0^2/l^2=(m_{ox}/m_s)E_n^0/U_0$ is not small, that is when $d_0$ is not small compared with $l/\sqrt{a_n}$, or when $E_n$ approaches $U_0$ and $d$ diverges. With a large mass ratio the first condition can fail for high levels even though $d_0/l$ and $E_n^0/U_0$ are both small: for $m_{ox}/m_s=10$, $d_0/l=0.15$ and $n=100$, where $E_n^0/U_0=0.14$, the root of \eqref{eq:match} falls by $0.77Fd_0$ while the bracket gives $0.61$.

The independence of $n$ follows from a balance of forces. Let $\varphi$ be a normalized hard-wall state in any smooth well $V(z)$. Multiply $\varphi''=(2m_s/\hbar^2)(V-E^0)\varphi$ by $2\varphi'$ and integrate from $0$ to $\infty$. The left side is $-\varphi'(0)^2$. On the right, integrate $(V-E^0)(\varphi^2)'$ by parts; the boundary terms vanish, leaving $-\int V'\varphi^2dz$. Thus
\begin{equation}
\frac{\hbar^2}{2m_s}\varphi'(0)^2=\langle V'\rangle .
\label{eq:force}
\end{equation}
The wall must balance the mean force on the electron, which in the triangular well is $F$ in every state. Now let $\psi$ be the corresponding state with the finite barrier. Multiply its equation at $z>0$ by $\varphi$, that of $\varphi$ by $\psi$, subtract and integrate:
\begin{equation}
(E-E^0)\int_0^\infty\!\varphi\psi\,dz=-\frac{\hbar^2}{2m_s}\big[\varphi\psi'-\psi\varphi'\big]_0^\infty=-\frac{\hbar^2}{2m_s}\psi(0)\varphi'(0).
\end{equation}
With $\psi(0)=d\,\psi'(0+)$, and $\psi\to\varphi$ elsewhere to leading order, the shift is $-\langle V'\rangle d_0$. This extends the result to a prescribed curved well, with the mean force in place of $F$.

The energy does not fall simply because the electron spends time in the oxide, where its potential energy is high. The probability of finding it there is $\psi(0)^2/2\kappa$. With $\psi(0)=d_0\psi'(0+)$ and \eqref{eq:force},
\begin{equation}
P_{ox}\simeq\frac{d_0^2}{2\kappa_0}\frac{2m_sF}{\hbar^2}=d_0F\,\frac{m_{ox}}{\hbar^2\kappa_0^2}=\frac{Fd_0}{2U_0}.
\end{equation}
The barrier energy $U_0P_{ox}=Fd_0/2$ is thus a cost of the same order as the gain. The potential energy in the semiconductor is $F\,\partial E/\partial F$, because $F$ enters the Hamiltonian only there, multiplying $z$. Since $E_n^0\propto F^{2/3}$ and $d_0$ does not depend on $F$, it equals $\frac23E_n^0-Fd_0$: the electron has moved towards the wall by $d_0$ on average. The total change is $-Fd_0$, so the kinetic energy must change by $-Fd_0-(-Fd_0+Fd_0/2)=-Fd_0/2$. Softening the wall relieves confinement and brings the charge closer to it, and these two gains outweigh the barrier energy.

For numbers, take rough typical values for electrons at a (001) Si/SiO$_2$ interface: $m_s=0.92$ and $m_{ox}=0.50$ free-electron masses, $U_0=3.10$ eV, and a silicon field of 1 MV/cm, so that $F=0.100$ eV/nm. With $\hbar^2/2m_e=0.0381$ eV nm$^2$,
\begin{align}
l&=\left(\frac{0.0381}{0.92\times0.100}\right)^{1/3}\text{nm}=0.745\ \text{nm},\\
\kappa_0&=\sqrt{\frac{0.50\times3.10}{0.0381}}\ \text{nm}^{-1}=6.38\ \text{nm}^{-1},\\
d_0&=\frac{0.50}{0.92}\times0.1568\ \text{nm}=0.0852\ \text{nm}.
\end{align}
The leading shift is $-Fd_0=-8.52$ meV ($-0.00852$ eV), about 5\% of the hard-wall ground level $E_1^0=2.338\,Fl=174.3$ meV. The bracket in \eqref{eq:main} is $1+(0.1743/3.10)(0.500-0.181)=1.018$, which gives $-8.67$ meV; the root of \eqref{eq:match} gives the same to these digits. The first three roots lie 8.67, 8.79 and 8.90 meV below their hard-wall values of 174.3, 304.7 and 411.5 meV. The near equality is the leading result, and the slow growth is the $E_n^0/U_0$ correction. At 0.2 MV/cm the matched shift is $-1.714$ meV against $-Fd_0=-1.704$ meV, so the correction shrinks with the field, as it should.

Two tests bear on these formulas, with results in the numerical output. A diagonalization of \eqref{eq:H} on a grid that includes the oxide reproduces the three matched levels to within 0.9 $\mu$eV. With the barrier raised a thousandfold, purely to isolate the correction, the coefficient of $E_1^0/U_0$ comes out as 0.3183, where the bracket predicts 0.3188. The grid ground state also confirms the energy account. Its oxide probability is 0.145\%, against 0.137\% from $Fd_0/2U_0$, and its mean position moves from 1.162 to 1.074 nm, a change of 0.088 nm. The silicon potential energy changes by $-8.77$ meV, the barrier costs 4.48 meV and the kinetic energy changes by $-4.38$ meV. Each lies within about 6\% of its leading-order value.

Silicon also has valleys whose mass normal to this interface is lighter, here 0.19. Their minima lie at a large crystal momentum along the interface, which may alter the decay in the oxide; that is ignored here, and the same $U_0$ and $m_{ox}$ are used. At fixed $F$, $U_0$ and $m_{ox}$, $d_0$ varies as $1/m_s$, so it rises to $0.0852\times0.92/0.19=0.413$ nm. The leading shift of the lowest level in this second ladder is $-41.3$ meV. The mass ratio $m_{ox}/m_s$ now exceeds $3/2$, which makes the correction in \eqref{eq:main} negative, and the matched shift is $-40.0$ meV. In this model penetration therefore reduces the splitting between the lowest levels of the two ladders from 120.6 to 89.2 meV. The neglected momentum along the interface could change this considerably: if this momentum, about $0.85\times2\pi/a$ with $a=0.543$ nm, were conserved in the oxide and its kinetic energy, 7.4 eV with the same $m_{ox}$, were added to the barrier, the second ladder would fall by only about 22 meV and the splitting would be about 107 meV. A common shift would leave the splitting unchanged; the mass dependence of the displacement makes the oxide visible in it.

The oxide of a biased device carries a field. Continuity of the normal displacement, with rough permittivities 11.7 and 3.9, makes it 3 MV/cm, well below a rough breakdown field of 10 MV/cm. The barrier becomes $U_0+F_{ox}z$ for $z<0$. In the WKB approximation $\psi\propto\kappa(z)^{-1/2}\exp\int^z\kappa\,dz'$, with $\kappa'/\kappa=F_{ox}/[2(U_0-E)]$ at the interface, so
\begin{equation}
\frac{\psi'(0-)}{\psi(0)}=\kappa-\frac{\kappa'}{2\kappa}=\kappa-\frac{F_{ox}}{4(U_0-E)} .
\end{equation}
The displacement grows by the fraction $F_{ox}/[4\kappa(U_0-E)]\simeq0.300/(4\times6.21\times2.93)=0.4\%$, or 0.036 meV in the level; the grid gives 0.035 meV. The level also acquires a width, because the electron can now leave through the oxide. The classical round trip takes a time $\tau=2\sqrt{2m_sE}/F$, and $(\hbar/\tau)\exp(-2\int\kappa\,dz)$ estimates the width. For an oxide 3 nm thick the exponent is 34.2 and the width is of order $10^{-14}$ meV, so treating the state as bound is safe here.

Charge in the inversion layer bends the well. Keep the surface force at $F$ and let depletion charge of $3.00\times10^{12}$ cm$^{-2}$ supply a uniform part $F_{dep}$ of it, with electrons of density $3.47\times10^{12}$ cm$^{-2}$ in one subband supplying the rest, $F_{inv}$. An electron at $z$ feels $F_{inv}$ times the fraction of electrons lying deeper than itself. Averaged over the same distribution that fraction is $1/2$, so $\langle V'\rangle=F_{dep}+F_{inv}/2$, which corresponds to 0.732 MV/cm. If the self-consistent hard-wall potential is frozen and the barrier then made finite, the leading shift is $-0.0732\times0.0852$ eV $=-6.24$ meV; diagonalization gives $-6.45$ meV.

If the electrons readjust at fixed density, the answer changes. To leading order the whole distribution moves by $d_0$ towards the oxide, so the force at $z$ becomes the former force at $z+d_0$. Integration from the interface gives
\begin{equation}
V_{new}(z)=V_{old}(z+d_0)-V_{old}(d_0)\simeq V_{old}(z+d_0)-Fd_0 ,
\end{equation}
since little charge lies within $d_0$ of the hard wall and the force there is still the surface value $F$. The first term reproduces the old level with a displaced wall, and the second lowers it by the full surface force times $d_0$. The self-consistent calculation gives $-8.68$ meV, close to $-8.52$ meV. Which force enters thus depends on what is held fixed.

Set beside a real interface, the masses, barrier and field are ordinary for strong inversion, but the sharp boundary is an idealization. The displacement of 0.085 nm is shorter than a bond length, where an effective-mass description is itself a model. If the barrier rises linearly from zero to $U_0$ over the first 0.3 nm of the oxide, with the mass still changing at $z=0$, the shift becomes $-15.1$ meV instead of $-8.7$ meV. The same ramp centred on $z=0$ gives $-5.3$ meV, and the ramp inside the oxide with the mass changing at its far end gives $-21.8$ meV. The shift thus depends strongly on how and where the barrier and the mass change over atomic distances, and grading can raise or lower it. The oxide mass matters less: 0.4 and 0.6 give $-7.8$ and $-9.5$ meV, following $\sqrt{m_{ox}}$. The classical image potential, repulsive in silicon because its permittivity is the larger, raises the ground level by about 17 meV in first order with a hard wall. That is twice the penetration shift and of opposite sign. The image potential also holds the electron off the wall, which weakens penetration itself, by roughly 15 to 27% for a cutoff length of 0.1 nm, depending on the form of the cutoff and on whether the attractive image potential in the oxide is included. Equation \eqref{eq:main} therefore gives the penetration shift of the linear well alone, and not the absolute position of the level. Exchange and correlation among the electrons are left out as well. Finally, the thermal energy at 300 K, 25.9 meV, and the zero-temperature Fermi energy, 21.8 meV, are below the ladder splitting, which is 89 meV in the linear well and about 65 meV in the self-consistent one, but they are not negligible beside it. With both ladders occupied at 300 K in this model (two valleys of in-plane mass 0.19, four of density-of-states mass $\sqrt{0.92\times0.19}$), the lowest subband holds only about 68\% of the electrons and the second ladder about 29\%, so the one-subband well is a low-temperature picture. The self-consistent shift of the ground level is then about $-8.6$ meV, and the shift in a prescribed linear well is unaffected.

\section*{Computed results}
\begin{verbatim}
silicon field: 1.00 MV/cm; force: 0.100 eV/nm
masses: silicon 0.92, oxide 0.50 m_e
barrier: 3.10 eV
permittivities: silicon 11.7, oxide 3.9 (relative)
hbar^2/(2 m_e): 0.038100 eV nm^2
well length l: 0.7454 nm
oxide decay constant kappa0: 6.3783 1/nm
oxide decay length 1/kappa0: 0.1568 nm
wall displacement d0: 0.0852 nm
ratio d0/l: 0.1143
leading shift -F d0: -8.521 meV
level 1: Airy zero 2.33811, hard wall 174.28 meV, finite 165.61 meV
  shift: matched -8.669 meV, corrected formula -8.673 meV
level 2: Airy zero 4.08795, hard wall 304.71 meV, finite 295.92 meV
  shift: matched -8.792 meV, corrected formula -8.788 meV
level 3: Airy zero 5.52056, hard wall 411.49 meV, finite 402.59 meV
  shift: matched -8.898 meV, corrected formula -8.881 meV
largest grid-matching difference: 0.85 micro-eV
field 0.2 MV/cm: matched shift -1.714 meV, -F d0 -1.704 meV
field 0.5 MV/cm: matched shift -4.307 meV, -F d0 -4.260 meV
high-barrier coefficient, mass 0.92: 0.3183
high-barrier coefficient, mass 0.19: -0.3765
oxide probability: grid 0.1446 %, F d0/(2 U0) 0.1374 %
mean position: hard 1.1619 nm, finite 1.0741 nm
silicon potential-energy change: -8.766 meV
barrier energy: 4.482 meV
kinetic-energy change: -4.384 meV
second ladder, normal mass 0.19 m_e: d0 0.4126 nm
  hard 294.84 meV, finite 254.85 meV
  leading shift -41.26 meV, matched -39.99 meV
ladder splitting: hard 120.56 meV, finite 89.24 meV
oxide field: 3.00 MV/cm; rough breakdown field: 10 MV/cm
level change from oxide field: -0.0354 meV
oxide thickness: 3.0 nm; WKB exponent: 34.21
tunnelling width, order of magnitude: 3.5e-14 meV
image-potential level change: +17.23 meV
shift with 0.3 nm barrier ramp: -15.08 meV
shift with oxide mass 0.4 m_e: -7.770 meV
shift with oxide mass 0.6 m_e: -9.476 meV
sheet densities: depletion 3.00, inversion 3.47 (10^12 cm^-2)
bent well, hard-wall level: 159.13 meV
bent well, mean field: 0.7320 MV/cm
bent well, frozen-potential shift: -6.448 meV; -mean force*d0: -6.237 meV
bent well, self-consistent shift: -8.684 meV
thermal energy at 300 K: 25.85 meV
zero-temperature Fermi energy above level 1: 21.83 meV
\end{verbatim}
